# Angular weights of the two dipole channels of a filled subshell: test program

```python
"""
Result under test: photoionization of a filled nl subshell in a central potential,
    sigma = (4 pi^2 alpha / 3) a0^2 w * 2 * [ (l+1) Rup^2 + l Rdown^2 ],
w      photon energy in hartree,
Rup    radial dipole integral of P_nl with the energy-normalized l+1 continuum,
Rdown  the same for the l-1 continuum.
For N electrons spread evenly over m the factor 2 becomes N/(2l+1).
Example: tin 4d at 13.5 nm, nonrelativistic Hartree-Fock-Slater atom, Latter tail.
Atomic units inside; radial functions live on mapped Gauss-Lobatto nodes.
"""
from math import factorial, pi, sqrt
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_legendre, lpmv, roots_jacobi

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
ALPHA = const.fine_structure
MB = 1e-22                      # one megabarn in m^2
A0SQ_MB = BOHR**2 / MB

# ---------------------------------------------------------------- angular part
xg, wg = np.polynomial.legendre.leggauss(20)
phi = 2 * pi * np.arange(24) / 24
COS, PHI = np.meshgrid(xg, phi, indexing="ij")
SIN = np.sqrt(1 - COS**2)
SOLID = np.outer(wg, np.full(24, 2 * pi / 24))


def sph(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, COS) * np.exp(1j * a * PHI)
    return y if m >= 0 else (-1) ** a * np.conj(y)


def angular(l2, m2, l1, m1, operator):
    return np.sum(SOLID * np.conj(sph(l2, m2)) * operator * sph(l1, m1))


pol = np.array([0.3 + 0.5j, -0.6 + 0.1j, 0.2 - 0.4j])
pol /= np.linalg.norm(pol)
general_field = pol[0] * SIN * np.cos(PHI) + pol[1] * SIN * np.sin(PHI) + pol[2] * COS
angular_sums = {}
for l in range(4):
    for l2 in range(6):
        total = sum(abs(angular(l2, m2, l, m, general_field)) ** 2
                    for m in range(-l, l + 1) for m2 in range(-l2, l2 + 1))
        expected = max(l, l2) / 3 if abs(l - l2) == 1 else 0.0
        assert abs(total - expected) < 1e-11
        angular_sums[l, l2] = total
    for m in range(-l, l + 1):
        up = abs(angular(l + 1, m, l, m, COS)) ** 2
        assert abs(up - ((l + 1)**2 - m**2) / ((2*l + 1) * (2*l + 3))) < 1e-12
        if l > 0:
            down = abs(angular(l - 1, m, l, m, COS)) ** 2 if abs(m) < l else 0.0
            assert abs(down - (l**2 - m**2) / ((2*l - 1) * (2*l + 1))) < 1e-12
m0_up = abs(angular(3, 0, 2, 0, COS)) ** 2
m0_down = abs(angular(1, 0, 2, 0, COS)) ** 2


def emission(r_up, r_down, phase):
    """Photoelectron intensity over directions from a filled d shell, z light."""
    intensity = np.zeros_like(COS)
    for m in range(-2, 3):
        wave = r_up * angular(3, m, 2, m, COS) * sph(3, m)
        if abs(m) <= 1:
            wave = wave + (r_down * np.exp(1j * phase)
                           * angular(1, m, 2, m, COS) * sph(1, m))
        intensity += abs(wave) ** 2
    return intensity


pattern_a, pattern_b = emission(1.0, 0.7, 0.0), emission(1.0, 0.7, 2.5)
for pattern in (pattern_a, pattern_b):
    assert abs(np.sum(SOLID * pattern) - (3 * 1.0**2 + 2 * 0.7**2) / 3) < 1e-11
assert abs(pattern_a[-1, 0] / pattern_b[-1, 0] - 1) > 0.1   # near the polar axis


# ---------------------------------------------------------------- radial tools
def make_grid(n, radius=20.0, b=1.2):
    t = np.concatenate(([-1.0], roots_jacobi(n - 1, 1, 1)[0], [1.0]))
    p = eval_legendre(n, t)
    w = 2 / (n * (n + 1) * p**2)
    diff = t[:, None] - t[None, :] + np.eye(n + 1)
    d = p[:, None] / p[None, :] / diff
    np.fill_diagonal(d, 0.0)
    np.fill_diagonal(d, -d.sum(axis=1))
    a = radius * (b - 1) / 2
    r = a * (1 + t) / (b - t)
    jac = a * (b + 1) / (b - t) ** 2
    kinetic = 0.5 * d.T @ ((w / jac)[:, None] * d)
    return SimpleNamespace(r=r[1:], m=(w * jac)[1:], K=kinetic[1:, 1:],
                           ddr=d / jac[:, None], R=radius)


def bound(g, pot, l, count=None):
    """Lowest states that vanish at the box edge; rows of u are P(r)."""
    s = np.sqrt(g.m[:-1])
    h = g.K[:-1, :-1] / np.outer(s, s)
    h = h + np.diag((pot + l * (l + 1) / (2 * g.r**2))[:-1])
    subset = None if count is None else [0, count - 1]
    e, c = eigh(h, subset_by_index=subset)
    u = np.zeros((len(e), len(g.r)))
    u[:, :-1] = (c / s[:, None]).T
    return e, u


def coulomb_edge(l, k, charge, radius):
    """Coulomb functions F, G and their r-derivatives at the box edge."""
    eta, rho = -charge / k, k * radius
    f = [float(mp.re(mp.coulombf(l + i, eta, rho))) for i in (0, 1)]
    q = [float(mp.re(mp.coulombg(l + i, eta, rho))) for i in (0, 1)]
    s, c = (l + 1) / rho + eta / (l + 1), sqrt(1 + (eta / (l + 1)) ** 2)
    df, dq = s * f[0] - c * f[1], s * q[0] - c * q[1]
    assert abs(df * q[0] - f[0] * dq - 1) < 1e-7
    return f[0], k * df, q[0], k * dq


def continuum(g, pot, energy, l, charge=1):
    """Regular solution with amplitude sqrt(2/(pi k)): unit norm per hartree."""
    k = sqrt(2 * energy)
    a = g.K + np.diag(g.m * (pot + l * (l + 1) / (2 * g.r**2) - energy))
    rhs = np.zeros(len(g.r))
    rhs[-1] = 0.5                                  # unit slope at the edge
    u = np.linalg.solve(a, rhs)
    f, df, q, dq = coulomb_edge(l, k, charge, g.R)
    coef = np.linalg.solve(np.array([[f, q], [df, dq]]), np.array([u[-1], 1.0]))
    return u * sqrt(2 / (pi * k)) / np.hypot(coef[0], coef[1])


def radial_pair(g, pot, P, energy, l, charge=1, field=None):
    field = g.r if field is None else field
    up = np.sum(g.m * continuum(g, pot, energy, l + 1, charge) * field * P)
    if l == 0:
        return up, 0.0
    return up, np.sum(g.m * continuum(g, pot, energy, l - 1, charge) * field * P)


def sigma_mb(electrons, l, w, up, down):
    weighted = (l + 1) * abs(up) ** 2 + l * abs(down) ** 2
    return 4 * pi**2 * ALPHA / 3 * w * electrons / (2*l + 1) * weighted * A0SQ_MB


grid = make_grid(180)

# hydrogen 1s at k = 1 against the closed analytic cross section
e_h, u_h = bound(grid, -1 / grid.r, 0, 1)
w_h = 0.5 - e_h[0]
sigma_h = sigma_mb(1, 0, w_h, *radial_pair(grid, -1 / grid.r, u_h[0], 0.5, 0))
sigma_h_exact = (2**9 * pi**2 / 3 * ALPHA * A0SQ_MB * 0.5**4
                 * np.exp(-pi) / (1 - np.exp(-2 * pi)))
assert abs(sigma_h / sigma_h_exact - 1) < 1e-5

# 2p of a one-electron ion of nuclear charge 2 against quadrature with Coulomb functions
e_i, u_i = bound(grid, -2 / grid.r, 1, 1)
assert abs(e_i[0] + 0.5) < 1e-6
k_i = 1.3
pair_i = radial_pair(grid, -2 / grid.r, u_i[0], k_i**2 / 2, 1, charge=2)
xq, wq = np.polynomial.legendre.leggauss(80)
rq, wq = 10 * (xq + 1), 10 * wq
P_exact = 2**2.5 / (2 * sqrt(6)) * rq**2 * np.exp(-rq)
for l2, value in zip((2, 0), pair_i):
    F = np.array([float(mp.re(mp.coulombf(l2, -2 / k_i, k_i * x))) for x in rq])
    direct = np.sum(wq * rq * P_exact * F) * sqrt(2 / (pi * k_i))
    assert abs(abs(value) - abs(direct)) < 1e-5

# ---------------------------------------------------------------- tin atom
Z = 50
OCCUPATION = {0: [2, 2, 2, 2, 2], 1: [6, 6, 6, 2], 2: [10, 10]}
assert sum(map(sum, OCCUPATION.values())) == Z


def tin_atom(g, exchange):
    """Self-consistent atom; exchange = 1 is Slater's value, 2/3 the Kohn-Sham one."""
    r = g.r
    poisson = np.linalg.inv(2 * g.K[:-1, :-1])
    x = r * Z ** (1 / 3) / 0.8853
    pot = -(1 + (Z - 1) / (1 + 0.53625 * x) ** 2) / r
    for _ in range(300):
        shells, rho = {}, np.zeros_like(r)
        for l, occ in OCCUPATION.items():
            e, u = bound(g, pot, l, len(occ))
            for i, number in enumerate(occ):
                shells[l + 1 + i, l] = (e[i], u[i], number)
                rho += number * u[i] ** 2
        rv = Z * r / g.R
        rv[:-1] += poisson @ (g.m * rho / r)[:-1]
        n = rho / (4 * pi * r**2)
        vx = -1.5 * exchange * np.cbrt(3 * n / pi)
        local = (-Z + rv) / r + vx
        new = np.minimum(local, -1 / r)
        if np.max(np.abs(r * (new - pot))) < 1e-5:
            break
        pot = pot + 0.3 * (new - pot)
    else:
        raise AssertionError("self-consistency not reached")
    inside = local < -1 / r
    fx = np.where(inside, vx / (3 * np.maximum(n, 1e-30)), 0.0)
    return SimpleNamespace(g=g, pot=pot, shells=shells, fx=fx)


def shell_sigma(atom, key, w, deeper=0.0):
    e, P, number = atom.shells[key]
    up, down = radial_pair(atom.g, atom.pot, P, e - deeper + w, key[1])
    return sigma_mb(number, key[1], w, up, down), up, down


def response(atom, w):
    """4d cross section from the polarizability: bare field, then screened field."""
    g, r = atom.g, atom.g.r
    e4d, P, _ = atom.shells[4, 2]
    X = np.zeros((len(r), len(r)), complex)
    for l2 in (1, 3):
        for energy in (e4d + w, e4d - w):
            if energy > 0:
                f, df, q, dq = coulomb_edge(l2, sqrt(2 * energy), 1, g.R)
                slope = (dq + 1j * df) / (q + 1j * f)
            else:
                slope = -sqrt(-2 * energy)
            a = -g.K + np.diag(g.m * (energy - atom.pot - l2*(l2 + 1) / (2 * r**2)))
            a = a.astype(complex)
            a[-1, -1] += 0.5 * slope
            green = np.linalg.inv(a)
            for (_, l_occ), (e, u, number) in atom.shells.items():
                if l_occ == l2:        # remove the occupied part of the final states
                    green -= number / (4*l2 + 2) * np.outer(u, u) / (energy - e)
            X += 2 * max(2, l2) / 3 * P[:, None] * green * (g.m * P)[None, :]
    dipole_op = 2 * g.K + np.diag(2 * g.m / r**2)
    dipole_op[-1, -1] += 1 / g.R
    kernel = np.linalg.inv(dipole_op) * (3 * g.m / r)[None, :] / r[:, None]
    kernel = kernel + np.diag(3 * atom.fx / (4 * pi * r**2))
    screened = np.linalg.solve(np.eye(len(r)) - kernel @ X, r.astype(complex))
    factor = 4 * pi * ALPHA * w * A0SQ_MB
    bare_sigma = factor * np.imag(-np.sum(g.m * r * (X @ r)))
    full_sigma = factor * np.imag(-np.sum(g.m * r * (X @ screened)))
    return bare_sigma, full_sigma, screened


wavelength_nm = 13.5
photon_ev = const.h * const.c / (wavelength_nm * 1e-9) / const.e
w = photon_ev / HARTREE_EV
tin = tin_atom(grid, 1.0)
e4d, P4d, n4d = tin.shells[4, 2]
sigma, r_up, r_down = shell_sigma(tin, (4, 2), w)

# a different grid gives the same atom and the same cross section
coarse = tin_atom(make_grid(150), 1.0)
sigma_coarse = shell_sigma(coarse, (4, 2), w)[0]
assert abs(coarse.shells[4, 2][0] - e4d) < 1e-3
assert abs(sigma_coarse / sigma - 1) < 5e-3

# oscillator-strength sum over all one-electron final states
raw_sum = {}
for l2 in (3, 1):
    energies, states = bound(grid, tin.pot, l2)
    integrals = states @ (grid.m * grid.r * P4d)
    raw_sum[l2] = 2 / 15 * np.sum((energies - e4d) * integrals**2)
f_up, f_down = 3 * raw_sum[3], 2 * raw_sum[1]
f_swapped = 2 * raw_sum[3] + 3 * raw_sum[1]
assert abs(f_up - 3 * 7 / 15) < 1e-3 and abs(f_down + 2 * 3 / 15) < 1e-3
assert abs(f_up + f_down - 1) < 1e-3 and abs(f_swapped - 1 / 3) < 1e-3

# length form against velocity form in the same local potential
dP = (grid.ddr @ np.concatenate(([0.0], P4d)))[1:]
for l2, length, gradient in ((3, r_up, dP - 3 * P4d / grid.r),
                             (1, r_down, dP + 2 * P4d / grid.r)):
    velocity = -np.sum(grid.m * continuum(grid, tin.pot, e4d + w, l2) * gradient)
    assert abs(w * length - velocity) < 2e-3 * w * max(abs(r_up), abs(r_down))

# polarizability road, bare and screened; the weights must survive screening
table = []
for ev in (60.0, photon_ev, 150.0):
    wi = ev / HARTREE_EV
    s, up, down = shell_sigma(tin, (4, 2), wi)
    bare, full, field = response(tin, wi)
    assert abs(bare / s - 1) < 1e-4
    up_s, down_s = radial_pair(grid, tin.pot, P4d, e4d + wi, 2, field=field)
    assert abs(sigma_mb(10, 2, wi, up_s, down_s) / full - 1) < 1e-4
    share = 3 * up**2 / (3 * up**2 + 2 * down**2)
    table.append((ev, up**2, down**2, share, s, full))
sigma_screened = table[1][5]

# sizes of other neglected effects
other = tin_atom(grid, 2 / 3)
sigma_other = shell_sigma(other, (4, 2), w)[0]
rv_full = np.concatenate(([-float(Z)], grid.r * tin.pot))
dV = ((grid.ddr @ rv_full)[1:] - tin.pot) / grid.r
splitting = 2.5 * ALPHA**2 / 2 * np.sum(grid.m * P4d**2 * dV / grid.r)
mass_shift = -ALPHA**2 / 2 * np.sum(grid.m * P4d**2 * (e4d - tin.pot) ** 2)
change_so = shell_sigma(tin, (4, 2), w, splitting)[0] / sigma - 1
change_mass = shell_sigma(tin, (4, 2), w, -mass_shift)[0] / sigma - 1
r_rms = sqrt(np.sum(grid.m * P4d**2 * grid.r**2))
density_nm3 = 5.0
to_per_um = density_nm3 * 1e27 * MB * 1e-6
sigma_swapped = sigma_mb(10, 2, w, 1.0, 0.0) / 3 * (2 * r_up**2 + 3 * r_down**2)

print("ANGULAR SUMS over m, any polarization")
for l in range(4):
    low = angular_sums[l, l - 1] if l else 0.0
    print(f"l={l}: to l+1 {angular_sums[l, l+1]:.6f}, to l-1 {low:.6f}")
print(f"d, m=0 only, z light: to f {m0_up:.6f}, to p {m0_down:.6f}")
print(f"d, m=0 only, z light: ratio f/p {m0_up / m0_down:.4f}")
print(f"Hydrogen 1s, k=1: computed {sigma_h:.5f} Mb, analytic {sigma_h_exact:.5f} Mb")
print("TIN 4d, Hartree-Fock-Slater")
print(f"wavelength {wavelength_nm:.1f} nm, photon energy {photon_ev:.3f} eV")
print(f"photon energy {w:.5f} hartree")
for key, name in (((4, 1), "4p"), ((4, 2), "4d"), ((5, 0), "5s"), ((5, 1), "5p")):
    print(f"level {name}: {tin.shells[key][0] * HARTREE_EV:.2f} eV")
print(f"photoelectron energy from 4d: {(e4d + w) * HARTREE_EV:.2f} eV")
print(f"R_f^2 = {r_up**2:.5f} a0^2/hartree, R_p^2 = {r_down**2:.5f} a0^2/hartree")
print(f"3 R_f^2 = {3*r_up**2:.5f}, 2 R_p^2 = {2*r_down**2:.5f} a0^2/hartree")
print(f"partial cross sections: f {sigma_mb(10, 2, w, r_up, 0):.3f} Mb,"
      f" p {sigma_mb(10, 2, w, 0, r_down):.3f} Mb")
print(f"4d cross section: {sigma:.3f} Mb")
print(f"with weights swapped (wrong): {sigma_swapped:.3f} Mb")
print(f"same on coarser grid: {sigma_coarse:.3f} Mb")
print(f"oscillator sum: f {f_up:.4f}, p {f_down:.4f}, total {f_up + f_down:.4f}")
print(f"oscillator sum with swapped weights: {f_swapped:.4f}")
print("photon eV | R_f^2 | R_p^2 (a0^2/hartree) | bare f share | bare Mb | screened Mb")
for row in table:
    print("{:.2f} | {:.5f} | {:.5f} | {:.4f} | {:.3f} | {:.3f}".format(*row))
print(f"5s cross section: {shell_sigma(tin, (5, 0), w)[0]:.4f} Mb")
print(f"5p cross section (2 electrons): {shell_sigma(tin, (5, 1), w)[0]:.4f} Mb")
print(f"tin atoms in a resist (round, rough): {density_nm3:.1f} per nm^3")
print(f"4d absorption coefficient, bare: {sigma * to_per_um:.3f} per um")
print(f"4d absorption coefficient, screened: {sigma_screened * to_per_um:.3f} per um")
print("NEGLECTED EFFECTS at 13.5 nm")
print(f"screening within 4d: {100 * (sigma_screened / sigma - 1):.1f} %")
print(f"exchange factor 2/3: 4d level {other.shells[4, 2][0] * HARTREE_EV:.2f} eV")
print(f"exchange factor 2/3: {sigma_other:.3f} Mb,"
      f" change {100 * (sigma_other / sigma - 1):.1f} %")
print(f"4d spin-orbit splitting: {splitting * HARTREE_EV:.3f} eV")
print(f"change if 4d lies deeper by that splitting: {100 * change_so:.2f} %")
print(f"direct mass-velocity shift of 4d: {mass_shift * HARTREE_EV:.3f} eV")
print(f"change if 4d is shifted by that amount: {100 * change_mass:.2f} %")
print(f"4d rms radius {r_rms:.4f} a0, retardation (w/c) r_rms = {w*ALPHA*r_rms:.5f}")
print("all tests passed")
```

It prints:

```
ANGULAR SUMS over m, any polarization
l=0: to l+1 0.333333, to l-1 0.000000
l=1: to l+1 0.666667, to l-1 0.333333
l=2: to l+1 1.000000, to l-1 0.666667
l=3: to l+1 1.333333, to l-1 1.000000
d, m=0 only, z light: to f 0.257143, to p 0.266667
d, m=0 only, z light: ratio f/p 0.9643
Hydrogen 1s, k=1: computed 0.93139 Mb, analytic 0.93139 Mb
TIN 4d, Hartree-Fock-Slater
wavelength 13.5 nm, photon energy 91.840 eV
photon energy 3.37506 hartree
level 4p: -96.11 eV
level 4d: -34.42 eV
level 5s: -12.53 eV
level 5p: -5.96 eV
photoelectron energy from 4d: 57.42 eV
R_f^2 = 0.05988 a0^2/hartree, R_p^2 = 0.01594 a0^2/hartree
3 R_f^2 = 0.17963, 2 R_p^2 = 0.03187 a0^2/hartree
partial cross sections: f 3.261 Mb, p 0.579 Mb
4d cross section: 3.839 Mb
with weights swapped (wrong): 3.042 Mb
same on coarser grid: 3.839 Mb
oscillator sum: f 1.4000, p -0.4000, total 1.0000
oscillator sum with swapped weights: 0.3333
photon eV | R_f^2 | R_p^2 (a0^2/hartree) | bare f share | bare Mb | screened Mb
60.00 | 1.14703 | 0.05210 | 0.9706 | 42.043 | 18.209
91.84 | 0.05988 | 0.01594 | 0.8493 | 3.839 | 20.354
150.00 | 0.00159 | 0.00402 | 0.3721 | 0.380 | 0.287
5s cross section: 0.0909 Mb
5p cross section (2 electrons): 0.0296 Mb
tin atoms in a resist (round, rough): 5.0 per nm^3
4d absorption coefficient, bare: 1.920 per um
4d absorption coefficient, screened: 10.177 per um
NEGLECTED EFFECTS at 13.5 nm
screening within 4d: 430.2 %
exchange factor 2/3: 4d level -27.49 eV
exchange factor 2/3: 3.212 Mb, change -16.3 %
4d spin-orbit splitting: 1.156 eV
change if 4d lies deeper by that splitting: 11.75 %
direct mass-velocity shift of 4d: -1.155 eV
change if 4d is shifted by that amount: 11.74 %
4d rms radius 1.1371 a0, retardation (w/c) r_rms = 0.02801
all tests passed
```
